The one-third law for load in a self-sharpening wheel

Conical grits that wear under a fixed pressure, and are replaced by sharp ones when their load reaches a bond load F_b, carry a mean wear-flat load of F_b/3 per grit in the steady state. The wheel speed and the wear coefficient do not appear in this value. Route A derives it by counting the grits of each age at one instant. Route B derives it from the volume that one site on the wheel loses to wear. At each line marked "Predict", settle on an answer before reading on.

1. The model

The system is a model of a porous vitrified wheel thinning a silicon carbide wafer. The wheel has Z active sites, each holding one grit against the wafer. Time t counts time in contact, s is the distance slid over the wafer, and V = ds/dt is the wheel speed, taken to be the same at every site. Five premises define the model.

P1, shape. A new grit is a sharp cone with its axis normal to the wafer and an angle θ between axis and flank. When wear has removed a height h from the apex, the grit ends in a circular flat of radius h tan θ and area

A = c h², with c = π tan²θ.   (1)

P2, pressure. Every flat carries the same pressure p, whatever its size, and the feed is taken to keep all Z flats in contact at this pressure. The wear-flat load is the normal force F = pA. Force spent on cutting chips is not part of F, and debris is taken to escape into the pores without carrying load.

P3, wear. The volume W worn from a grit obeys Archard's law,

dW/ds = K F,   (2)

where the wear coefficient K is a constant volume per unit load and per unit sliding distance.

P4, pull-out. The bond releases a grit when its wear-flat load reaches F_b, which is the same for all grits.

P5, replacement. A sharp grit takes over the site at once and starts to wear at once, so Z is constant.

The wafer thus enters the model through p and K, and the vitrified bond through F_b.

Predict: a wide flat carries more load than a narrow one, but it also has more material to lose. Does it lose height faster, more slowly or at the same rate?

Removing a slice of thickness dh removes the volume dW = A dh. Equation (2) then reads A dh = K p A ds, and the area cancels:

dh/ds = K p.   (3)

Wide and narrow flats lose height at the same rate. The shape of the grit did not enter this step, and by P5 it is used from h = 0 onward. By P4, a grit leaves when its flat area and worn height reach

A_b = F_b/p and h_b = √(F_b/(p c)).   (4)

2. Route A: counting grits by age

Step A1. The load at a given age

Hold V constant. By (3), the worn height grows at the constant rate u = K p V. Define the age a of a grit as its time in contact since it took over its site. Then h = u a, and the load is

F(a) = p c u² a².

The load grows as the square of the age. It reaches F_b at the lifetime

τ = h_b/u = √(F_b/(p c)) / (K p V).   (5)

Since p c u² τ² = F_b, the load history can be written

F(a) = F_b (a/τ)², for 0 ≤ a < τ.   (6)

Predict: in a wheel whose age distribution does not change with time, are there more young grits or more old ones?

Step A2. The population balance

Treat the population as a continuum, and let n(a, t) da be the number of grits with ages between a and a + da. Every grit ages by one unit per unit time, so the number passing a given age per unit time is n itself. No grit leaves before the age τ. For any two ages a₁ < a₂ between 0 and τ, the number lying between them therefore changes by inflow minus outflow:

d/dt ∫ n da = n(a₁, t) − n(a₂, t), with the integral from a₁ to a₂.

The right side is minus the integral of ∂n/∂a over the same interval. Since the interval is arbitrary,

∂n/∂t + ∂n/∂a = 0.   (7)

By P5, grits enter at age zero as fast as they leave at age τ:

n(0, t) = n(τ, t).   (8)

In a steady state ∂n/∂t = 0, so (7) gives ∂n/∂a = 0. A constant satisfies (8), and its value is fixed by the total of Z grits:

n = Z/τ.   (9)

Young and old grits are equally numerous. The wheel replaces Z/τ grits per unit time.

Predict: the loads run from 0 to F_b, and a grit of the mean age τ/2 carries F_b/4. Is the mean load F_b/2, F_b/4 or something between?

Step A3. The population mean

Write ⟨F⟩ for the mean over all grits at one instant. Insert (6) and (9), and integrate over ages from 0 to τ:

⟨F⟩ = (1/Z) ∫ F(a) n da = (F_b/τ³) ∫ a² da = (F_b/τ³)(τ³/3).

The lifetime cancels:

⟨F⟩ = F_b/3.   (10)

This is the one-third law, and the total wear-flat load on the wheel is Z F_b/3. The quantities V, K, p and θ enter (6) and (9) through τ, so they cancel with it. A faster wheel brings each grit to a given load sooner, and it removes the grit sooner by the same factor.

Step A4. How the load is shared

By (6), a grit carries less than a load f if its age is less than τ√(f/F_b). By (9), the fraction of such grits is √(f/F_b). Setting this fraction to 1/2 gives a median load of F_b/4. Averaging (6) over the ages from 0 to τ/2 gives F_b/12, and averaging it from τ/2 to τ gives 7F_b/12. The older half of the grits thus carries 7/8 of the total, which lifts the mean above the median.

Predict: a wheel starts with every grit sharp. Does its age distribution relax to (9)?

Step A5. What steadiness requires

If the starting distribution is n₀(a), the solution of (7) and (8) is

n(a, t) = n₀((a − t) mod τ),

where "mod τ" means adding a whole number of lifetimes to bring the argument between 0 and τ. The distribution circulates without changing shape, so it does not relax. A wheel that starts with every grit sharp has the mean load F_b (t/τ)² until t = τ, drops to zero load and repeats the cycle. The uniform distribution is therefore a premise of (10).

For a finite number of grits, the counterpart of (9) is a set of evenly staggered ages (j + x)τ/Z. Here j runs from 0 to Z − 1, and x advances from 0 to 1 between successive replacements. Using Σ j = Z(Z − 1)/2 and Σ j² = Z(Z − 1)(2Z − 1)/6 gives

⟨F⟩ = (F_b/Z³) Σ (j + x)² = F_b [1/3 + (2x − 1)/(2Z) + (6x² − 6x + 1)/(6Z²)].

Both correction terms average to zero over x, and both vanish as Z grows without limit.

Predict: the speed of a wheel in the steady state (9) is suddenly doubled. Does the mean load show a transient?

Since h = u a, uniform ages mean worn heights spread uniformly between 0 and h_b. At any speed, (3) advances all heights by the same amount, and those that reach h_b restart at zero. A uniform spread of heights stays uniform under such a shift. The load p c h² is set by the height, so its mean stays at F_b/3 through the change of speed.

3. Route B: accounting for worn volume

This route starts again from Section 1 and uses neither ages nor a population. Follow one site, and let its speed vary with time in any way, provided that it stays positive.

Predict: suppose that the volume worn away at the site and the distance slid are both known. Which average of the load do they determine?

Step B1. Worn volume as a record of load

Define the distance mean of the load over a run of length S as

⟨F⟩ₛ = (1/S) ∫ F ds,

with the integral taken over the run. Because K is constant, (2) integrates to

W = K ⟨F⟩ₛ S.   (11)

Here W is the volume worn from all the grits that occupy the site during the run. The body of a grit that is pulled out does not count, since it is not removed by sliding wear. Volume and distance thus determine the distance mean, without any knowledge of how the load varied along the way.

Step B2. A cone and a comparison pin

Take the run to be one whole life of a grit. By (3), its length is

L = h_b/(K p).

The material worn away is the tip of the cone, of height h_b and base area A_b. Calling its volume W_b, equation (11) gives

W_b = K ⟨F⟩ₛ L.

Now imagine a cylindrical pin of cross-section A_b, with the same K, sliding on its end face at the same pressure p. It carries the load p A_b = F_b throughout.

Predict: how much height has the pin lost when the cone reaches the end of its life?

Equation (3) holds for any shape, so the pin also loses the height h_b over the distance L. Its worn volume is the cylinder A_b h_b, and (11) applied to the pin gives

A_b h_b = K F_b L.

Divide the equation for the cone by the equation for the pin. The wear coefficient and the distance cancel:

⟨F⟩ₛ/F_b = W_b/(A_b h_b).   (12)

The mean load, as a fraction of the bond load, equals the fraction of its enclosing cylinder that the worn tip fills.

Predict: can that fraction be found by cutting a solid into equal pieces, without doing an integral?

Step B3. The geometry

Take a unit cube, with three coordinates that each run from 0 to 1, and sort its points by which coordinate is the largest. Ties lie on planes and have no volume. Permuting the coordinates carries the three pieces into one another, so each has the volume 1/3.

Consider the piece in which the vertical coordinate z is the largest. Its section at the level z is a square of side z, because the other two coordinates each run from 0 to z. The piece therefore fills the fraction z² of the cube's section at that level.

By (1), the cone at the distance z h_b from its apex fills the same fraction z² of the cylinder's section. The cube and the cylinder each have a constant section, so by Cavalieri's principle equal fractions at every level give equal fractions of volume. Hence W_b = A_b h_b/3, and (12) becomes

⟨F⟩ₛ = F_b/3.   (13)

This is the one-third law again. The speed never entered, and K cancelled between the cone and the pin.

Predict: a run starts and ends partway through a life. How far can its mean load depart from F_b/3?

Step B4. A run of any length

Let the run start with the worn height x₁h_b and end with the worn height x₂h_b, with M pull-outs in between. Similar cones have volumes proportional to the cubes of their heights, so a grit worn to x h_b has lost the volume x³W_b. Count M whole lives, add the unfinished one, and subtract what was worn before the start:

W = W_b (M + x₂³ − x₁³),
S = L (M + x₂ − x₁).

Define g(x) = x − x³. The first bracket is then S/L + g(x₁) − g(x₂). Insert this in (11) and use W_b = K F_b L/3:

⟨F⟩ₛ = (F_b/3) [1 + (L/S)(g(x₁) − g(x₂))].   (14)

Between 0 and 1, g is non-negative and vanishes at both ends. Its derivative 1 − 3x² is zero at x = 1/√3, where g takes its greatest value, 2/(3√3). The difference of two values of g cannot exceed this in magnitude, so

|3⟨F⟩ₛ/F_b − 1| ≤ (2/(3√3)) L/S.   (15)

The mean tends to F_b/3 as the run lengthens, from any starting state. It equals F_b/3 whenever S is a whole multiple of L, because then x₂ = x₁. Every site obeys the same bound, so the average over the Z sites obeys it too, even if they all wear in step.

4. A model wheel in numbers

All parameters of the wheel and its contact with the wafer are assumed, and the results belong to this model. Take a cone angle θ = 60°, a flat pressure p = 5 GPa, a bond load F_b = 0.06 N, a wear coefficient K = 10⁻¹⁸ m²/N and Z = 4000 active sites. Run the wheel at V = 30 m/s.

By (4), a grit leaves at a worn height of 1.13 μm, when its flat has a radius of 1.95 μm. Route A gives a height rate of 150 nm/s and a lifetime of 7.52 s. The steady mean load is 0.0200 N per grit, and the total is 80 N.

Route B gives a life distance of 226 m and a worn tip volume of 4.51 × 10⁻¹⁸ m³. The quotient W_b/(K L) is 0.0200 N, the same mean load.

Predict: what happens to the lifetime, the replacement rate and the mean load if V is doubled, if K is multiplied by 4, or if p is multiplied by 4?

By (5), τ is proportional to 1/(K V p^(3/2)). Changing one parameter at a time gives the following values, with rates counted per second of contact.

Base case: lifetime 7.52 s, 532 replacements per second, mean load 0.0200 N.
V doubled: lifetime 3.76 s, 1060 replacements per second, mean load 0.0200 N.
K multiplied by 4: lifetime 1.88 s, 2130 replacements per second, mean load 0.0200 N.
p multiplied by 4: lifetime 0.940 s, 4250 replacements per second, mean load 0.0200 N.

These parameters set how fast the wheel uses up its grits. To change the steady total wear-flat load, one must change the product Z F_b.

Now start the base case with every grit sharp and run it for 100 s of contact. Each site has M = 13 pull-outs and ends at x₂ = 0.293. By (14), the distance mean lies 2.0 percent below F_b/3, within the bound of 2.9 percent from (15).

5. What each route assumes

Both routes rest on P1 to P5. They differ in what they add and in which mean they deliver.

Route A adds a continuum of grits in the steady distribution (9). It uses the wear law through a single fact: the height rate u is the same for all grits at all ages. Any other wear law that gives such a rate at fixed pressure leads to (10), whatever the dependence of u on speed. In return for assuming steadiness, Route A gives the mean at every instant and the whole distribution of loads.

Route B adds no premise about the population and holds for a single site. It uses Archard's law in the volume form (2), with a constant K that can be taken outside the integral. It requires a run whose length is a whole multiple of L, or else accepts the departure bounded by (15). Its result is a mean over sliding distance, which is also the mean over time when the speed is constant.

Predict: one grit slides the first half of its life distance at the speed V and the second half at twice that speed. Is its time-averaged load still F_b/3?

The load depends on the distance slid, so the two halves have the means F_b/12 and 7F_b/12 found in Step A4. Weighted equally, as distances, they give F_b/3. The first half takes twice as long as the second, so the time average is (2/3)(F_b/12) + (1/3)(7F_b/12) = F_b/4. The weighting by distance is thus part of the statement (13).

The two means coincide for a steady wheel at constant speed. Its total load is constant and so equals its own distance mean over a run of length L. That distance mean is the sum of the Z site means, which gives ⟨F⟩ = ⟨F⟩ₛ.

Predict: which of the shared premises fix the factor 1/3? Try changing the shape, the sharpness of a new grit and the uniformity of the bond, one at a time.

Shape. Replace (1) by an area proportional to h^m, with m > 0. The worn volume is then A_b h_b/(m + 1), and (12) gives a mean load of F_b/(m + 1). A pyramid has m = 2 and gives F_b/3, as the cone does. A paraboloid has m = 1 and gives F_b/2.

Sharpness. Let each new grit arrive already truncated at the height y h_b, with 0 ≤ y < 1. In one life it loses the volume W_b(1 − y³) over the distance L(1 − y). Equation (11) gives a mean load of F_b(1 + y + y²)/3, which exceeds F_b/3 for y > 0.

Bond. Let each new grit draw its own bond load B independently from one distribution on a bounded range of positive values, and write E[…] for the average over that distribution. By (3) and (4), its life distance is proportional to √B, and by (13) its mean load over that life is B/3. Weighting each life by its distance and applying the law of large numbers gives, for a long run,

⟨F⟩ₛ = E[B^(3/2)] / (3 E[B^(1/2)]).   (16)

For two independent draws B and B′,

E[B^(3/2)] − E[B] E[B^(1/2)] = (1/2) E[(B − B′)(√B − √B′)].

The two factors on the right have the same sign, so (16) is at least E[B]/3: strongly held grits stay longer and receive more weight. If B is F_b/2 or 3F_b/2 with equal probability, (16) gives F_b/3 multiplied by (4 − √3)/2, a factor of 1.13.

Each of the three changes alters the factor 1/3. In all three, the mean wear-flat load remains independent of the wheel speed and the wear coefficient.